# Discretization error of the Berry phase, with a spin on a cone: a program that tests the result

```python
"""
Discrete versus continuum Berry phase of a closed loop u(lam), 0..2 pi.
  A = i<u|u'>,  phi = integral of A,  phi_N = -Im ln prod <u_j|u_(j+1)>.
Result under test:  phi_N - phi = C/N^2 + O(1/N^4),
  C = (2 pi^2/3) * integral of K,  K = Im<Du|D Du>,  D = d/dlam + i A.
For the eigenstate m of n.S (hbar = 1), n on a cone of polar angle theta:
  phi = -2 pi m (1 - cos theta),
  C = (2 pi^3/3) m cos(theta) sin(theta)^2.
All phases are in radians.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

pi = np.pi
rng = np.random.default_rng(7)


def wrap(x):
    """Bring an angle to the interval [-pi, pi)."""
    return (x + pi) % (2 * pi) - pi


def discrete_phase(states):
    """Berry phase of a closed chain of states (rows)."""
    links = np.sum(states.conj() * np.roll(states, -1, axis=0), axis=1)
    return -np.angle(np.prod(links / np.abs(links)))


def derivative(f):
    """Spectral derivative of periodic samples along axis 0."""
    n = len(f)
    k = np.fft.fftfreq(n, 1.0 / n)
    return np.fft.ifft(1j * k[:, None] * np.fft.fft(f, axis=0), axis=0)


def connection_and_K(u):
    """A and K on the grid, from their definitions."""
    du = derivative(u)
    A = -np.imag(np.sum(u.conj() * du, axis=1))
    Du = du + 1j * A[:, None] * u
    DDu = derivative(Du) + 1j * A[:, None] * Du
    return A, np.imag(np.sum(Du.conj() * DDu, axis=1))


def coefficient(K):
    return (2 * pi**2 / 3) * 2 * pi * np.mean(K)


# ---------- general loop: three components, non-uniform speed ----------
def vec(lam):
    lam = np.asarray(lam, dtype=float)
    e = np.exp(1j * lam)
    return np.stack([np.ones_like(e), 0.4 * e + 0.2 * e**2,
                     0.2 / e + 0.3j], axis=-1)


def dvec(lam):
    e = np.exp(1j * np.asarray(lam, dtype=float))
    return np.stack([np.zeros_like(e), 0.4j * e + 0.4j * e**2,
                     -0.2j / e], axis=-1)


def A_exact(lam):
    v = vec(lam)
    return -np.imag(np.vdot(v, dvec(lam))) / np.vdot(v, v).real


M = 512
grid = 2 * pi * np.arange(M) / M
u = vec(grid)
u = u / np.linalg.norm(u, axis=1)[:, None]
A, K = connection_and_K(u)
phi_gen = 2 * pi * np.mean(A)
C_gen = coefficient(K)
assert abs(C_gen) > 1.0

# the coefficient must not depend on the gauge
gauge = np.exp(1j * (grid + 0.7 * np.sin(grid)))[:, None]
A2, K2 = connection_and_K(gauge * u)
assert np.max(np.abs(K2 - K)) < 1e-8
assert abs(wrap(2 * pi * np.mean(A2) - phi_gen)) < 1e-10

# single link: phase + integral of A = -K h^3/6 + O(h^5)
i0 = 57
lam0 = grid[i0]


def link_ratio(h):
    a, b = lam0 - h / 2, lam0 + h / 2
    phase = np.angle(np.vdot(vec(a), vec(b)))
    return (phase + quad(A_exact, a, b, epsabs=1e-14)[0]) / h**3


link_limit = (4 * link_ratio(0.03) - link_ratio(0.06)) / 3
assert abs(link_limit + K[i0] / 6) < 1e-5

# whole loop
scaled_gen = {}
for N in (40, 80, 160, 320):
    pts = vec(2 * pi * np.arange(N) / N)
    scaled_gen[N] = N**2 * wrap(discrete_phase(pts) - phi_gen)
limit_gen = (4 * scaled_gen[320] - scaled_gen[160]) / 3
assert abs(limit_gen - C_gen) < 1e-5 * abs(C_gen)


# ---------- spin on a cone, by diagonalization of n.S ----------
def spin_matrices(S):
    mz = S - np.arange(int(round(2 * S)) + 1)
    raising = np.diag(np.sqrt(S * (S + 1) - mz[1:] * (mz[1:] + 1)), 1)
    return ((raising + raising.T) / 2, (raising - raising.T) / 2j,
            np.diag(mz))


def cone_phase(S, m, theta, N):
    """Discrete phase from eigenvectors with random phases."""
    az = 2 * pi * np.arange(N) / N
    Sx, Sy, Sz = spin_matrices(S)
    H = (np.sin(theta) * (np.cos(az)[:, None, None] * Sx
                          + np.sin(az)[:, None, None] * Sy)
         + np.cos(theta) * Sz)
    vectors = np.linalg.eigh(H)[1][:, :, int(round(m + S))]
    random_phase = np.exp(2j * pi * rng.random(N))
    return discrete_phase(vectors * random_phase[:, None])


def cone_continuum(m, theta):
    return -2 * pi * m * (1 - np.cos(theta))


def cone_C(m, theta):
    return (2 * pi**3 / 3) * m * np.cos(theta) * np.sin(theta)**2


def cone_error(S, m, theta, N):
    return wrap(cone_phase(S, m, theta, N) - cone_continuum(m, theta))


spin_rows = []
for S, m in ((0.5, 0.5), (0.5, -0.5), (1, 1), (1, 0), (1.5, 1.5),
             (1.5, 0.5)):
    for deg in (35.0, 60.0, 130.0):
        th = np.radians(deg)
        s1 = 100**2 * cone_error(S, m, th, 100)
        s2 = 200**2 * cone_error(S, m, th, 200)
        limit = (4 * s2 - s1) / 3
        assert abs(limit - cone_C(m, th)) < 1e-4 * (1 + abs(cone_C(m, th)))
        if deg == 60.0:
            spin_rows.append((S, m, limit, cone_C(m, th)))


# spin 1/2: closed form, and solid angle of the great-circle polygon
def polygon_solid_angle(theta, N):
    """N spherical triangles with apex at the north pole."""
    h = 2 * pi / N
    p = np.array([0.0, 0.0, 1.0])
    a = np.array([np.sin(theta), 0.0, np.cos(theta)])
    b = np.array([np.sin(theta) * np.cos(h), np.sin(theta) * np.sin(h),
                  np.cos(theta)])
    tp, tb = p - (p @ a) * a, b - (b @ a) * a
    base = np.arccos(tp @ tb / np.linalg.norm(tp) / np.linalg.norm(tb))
    return N * (h + 2 * base - pi)


for deg in (35.0, 60.0, 130.0):
    th = np.radians(deg)
    for N in (3, 5, 12, 40):
        numeric = cone_phase(0.5, 0.5, th, N)
        closed = -pi + N * np.arctan(np.cos(th) * np.tan(pi / N))
        assert abs(wrap(numeric - closed)) < 1e-11
        assert abs(wrap(numeric + polygon_solid_angle(th, N) / 2)) < 1e-10

# symbolic series of the closed form
x, c = sp.symbols("x c", real=True)
series = sp.expand(sp.series(sp.atan(c * sp.tan(x)), x, 0, 6).removeO())
assert sp.expand(series.coeff(x, 1) - c) == 0
assert sp.expand(series.coeff(x, 3) - c * (1 - c**2) / 3) == 0
assert sp.expand(series.coeff(x, 5)
                 - c * (1 - c**2) * (2 - 3 * c**2) / 15) == 0

# the error vanishes on the equator
equator_error = max(abs(cone_error(0.5, 0.5, pi / 2, N))
                    for N in (3, 6, 12, 50))
assert equator_error < 1e-12

# cone angle of largest error, located from the discrete phases
search = minimize_scalar(lambda t: -200**2 * cone_error(0.5, 0.5, t, 200),
                         bounds=(0.3, 1.4), method="bounded")
angle_max = np.degrees(np.arccos(1 / np.sqrt(3)))
assert abs(np.degrees(search.x) - angle_max) < 0.05

# ---------- worked example: spin 1/2, theta = 60 degrees ----------
theta = np.radians(60.0)
phi = cone_continuum(0.5, theta)
C = cone_C(0.5, theta)
ct, st = np.cos(theta), np.sin(theta)
C4 = pi**5 / 15 * ct * st**2 * (2 - 3 * ct**2)

# K from its definition on the cone
cone_state = np.stack([np.full(M, np.cos(theta / 2), dtype=complex),
                       np.sin(theta / 2) * np.exp(1j * grid)], axis=1)
A_cone, K_cone = connection_and_K(cone_state)
assert abs(2 * pi * np.mean(A_cone) - phi) < 1e-10
assert np.max(np.abs(K_cone - ct * st**2 / 4)) < 1e-8

target = 1e-3
N_estimate = int(np.ceil(np.sqrt(C / target)))
N_found = next(N for N in range(3, 200)
               if abs(cone_error(0.5, 0.5, theta, N)) < target)
assert N_found == N_estimate


def extrapolated_error(N):
    return (4 * cone_error(0.5, 0.5, theta, 2 * N)
            - cone_error(0.5, 0.5, theta, N)) / 3


assert abs(extrapolated_error(48) / (-C4 / (4 * 48**4)) - 1) < 0.02

print("General three-component loop")
print(f"  continuum phase phi = {phi_gen:.6f} rad")
print(f"  C from integral of K = {C_gen:.5f} rad")
for N, value in scaled_gen.items():
    print(f"  N = {N:3d}: N^2 (phi_N - phi) = {value:.5f} rad")
print(f"  extrapolated from N = 160, 320: {limit_gen:.5f} rad")
print(f"  one link at lam = {lam0:.4f} rad: K = {K[i0]:.6f}")
print(f"    -K/6 = {-K[i0] / 6:.6f}, link limit = {link_limit:.6f}")
print("Spins at theta = 60 deg: C numerical, C formula (rad)")
for S, m, numeric, formula in spin_rows:
    print(f"  S = {S:3.1f}, m = {m:4.1f}: {numeric + 0.0:8.4f}"
          f" {formula + 0.0:8.4f}")
print("Worked example: spin 1/2, m = 1/2, theta = 60 deg")
print(f"  phi = {phi:.6f} rad = {np.degrees(phi):.3f} deg")
print(f"  K = {np.mean(K_cone):.6f}")
print(f"  C = {C:.5f} rad = {np.degrees(C):.3f} deg")
print(f"  C4 = {C4:.5f} rad")
print("  N, phi_N, phi_N - phi, C/N^2 (rad)")
for N in (4, 6, 12, 24, 48, 96):
    err = cone_error(0.5, 0.5, theta, N)
    print(f"  {N:3d} {phi + err:.6f} {err:.6f} {C / N**2:.6f}")
print(f"  solid angle of circle = {2 * pi * (1 - ct):.6f} sr")
print(f"  solid angle of polygon, N = 12: "
      f"{polygon_solid_angle(theta, 12):.6f} sr")
print(f"  target error = {target:.0e} rad")
print(f"  sqrt(C/target) = {np.sqrt(C / target):.2f}")
print(f"  smallest N found = {N_found}")
for N in (N_found - 1, N_found):
    print(f"  error at N = {N}: {cone_error(0.5, 0.5, theta, N):.4e} rad")
print(f"  extrapolated phase, N = 12, 24: "
      f"{phi + extrapolated_error(12):.6f} rad")
print(f"  its error = {extrapolated_error(12):.3e} rad")
print(f"  -C4/(4 N^4), N = 12: {-C4 / (4 * 12**4):.3e} rad")
print(f"Largest error: theta = {angle_max:.3f} deg (formula)")
print(f"  theta = {np.degrees(search.x):.2f} deg (search, N = 200)")
print(f"  C there = {cone_C(0.5, np.radians(angle_max)):.5f} rad")
print(f"Equator: largest error below 1e-12 rad: {equator_error < 1e-12}")
print("OK")
```

Running it gives:

```
General three-component loop
  continuum phase phi = -0.899338 rad
  C from integral of K = 6.57922 rad
  N =  40: N^2 (phi_N - phi) = 6.58019 rad
  N =  80: N^2 (phi_N - phi) = 6.57946 rad
  N = 160: N^2 (phi_N - phi) = 6.57928 rad
  N = 320: N^2 (phi_N - phi) = 6.57924 rad
  extrapolated from N = 160, 320: 6.57922 rad
  one link at lam = 0.6995 rad: K = 0.232211
    -K/6 = -0.038702, link limit = -0.038702
Spins at theta = 60 deg: C numerical, C formula (rad)
  S = 0.5, m =  0.5:   3.8758   3.8758
  S = 0.5, m = -0.5:  -3.8758  -3.8758
  S = 1.0, m =  1.0:   7.7516   7.7516
  S = 1.0, m =  0.0:   0.0000   0.0000
  S = 1.5, m =  1.5:  11.6274  11.6274
  S = 1.5, m =  0.5:   3.8758   3.8758
Worked example: spin 1/2, m = 1/2, theta = 60 deg
  phi = -1.570796 rad = -90.000 deg
  K = 0.093750
  C = 3.87578 rad = 222.066 deg
  C4 = 9.56312 rad
  N, phi_N, phi_N - phi, C/N^2 (rad)
    4 -1.287002 0.283794 0.242237
    6 -1.455383 0.115413 0.107661
   12 -1.543414 0.027382 0.026915
   24 -1.564039 0.006758 0.006729
   48 -1.569112 0.001684 0.001682
   96 -1.570376 0.000421 0.000421
  solid angle of circle = 3.141593 sr
  solid angle of polygon, N = 12: 3.086828 sr
  target error = 1e-03 rad
  sqrt(C/target) = 62.26
  smallest N found = 63
  error at N = 62: 1.0089e-03 rad
  error at N = 63: 9.7712e-04 rad
  extrapolated phase, N = 12, 24: -1.570913 rad
  its error = -1.171e-04 rad
  -C4/(4 N^4), N = 12: -1.153e-04 rad
Largest error: theta = 54.736 deg (formula)
  theta = 54.74 deg (search, N = 200)
  C there = 3.97811 rad
Equator: largest error below 1e-12 rad: True
OK
```
